# Surface free energy of nonstoichiometric oxide terminations versus oxygen chemical potential: test program

```python
"""
Result under test: the surface free energy of a fixed oxide termination is
  gamma = [E_slab - N_M*g_oxide + (2*N_M - N_O)*mu_O] / (2*A)   for MO2,
a line in mu_O with slope minus the oxygen excess per area. With the metal
sublattice kept complete, only metal and condensed oxygen competing and no new
surface forming, the bulk oxide is stable between metal precipitation and
oxygen condensation. Only flat (111) faces are compared, with all metal atoms
in place.
N_M, N_O: atoms in a slab with two equal faces of area A; g_oxide: energy per
MO2; mu_O: oxygen chemical potential; dmu: mu_O minus half the O2 energy.
Energies are in eV and lengths in angstrom unless a name says otherwise; the
O2 molecule and gas calculations also use hartree and SI units internally.
The solid is a frozen-lattice model: -B*sum(sqrt(Z)) + R*(number of M-O bonds),
with Z the M-O coordination. Isolated atoms have zero energy.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, brentq
from scipy.special import logsumexp, gammaln
from pyscf import gto, dft

# Chosen model parameters
B, R = 3.2, 0.8
LATTICE = 5.0
O2_BINDING = 5.0
METAL_COHESION = 4.5
O2_CONDENSATION = 0.1
M2O3_FORMATION = -9.2
HALF_O2 = -O2_BINDING / 2
TO_J_M2 = const.e * 1e20
KB = const.k / const.e


def contacts(metal, oxygen, cell):
    """Count M-O neighbours, including periodic images."""
    diff = (metal[:, None] - oxygen[None]) @ np.linalg.inv(cell)
    diff -= np.round(diff)
    count = np.zeros(diff.shape[:2])
    for image in itertools.product((-1, 0, 1), repeat=3):
        distance = np.linalg.norm((diff + image) @ cell, axis=2)
        count += distance < 0.5 * LATTICE
    return count


def energy(count):
    return (-B * (np.sqrt(count.sum(0)).sum() + np.sqrt(count.sum(1)).sum())
            + R * count.sum())


# Bulk energy from the conventional cubic fluorite cell
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
oxygen_cube = np.array(list(itertools.product((.25, .75), repeat=3)))
bulk_contacts = contacts(fcc * LATTICE, oxygen_cube * LATTICE,
                         np.eye(3) * LATTICE)
g_oxide = energy(bulk_contacts) / 4
formation = g_oxide + METAL_COHESION + O2_BINDING
dmu_metal = formation / 2
dmu_condensed = -O2_CONDENSATION / 2

# Slabs of the (111) orientation
a_hex = LATTICE / np.sqrt(2)
a1 = np.array([a_hex, 0, 0])
a2 = np.array([a_hex / 2, a_hex * np.sqrt(3) / 2, 0])
up = np.array([0, 0, LATTICE / np.sqrt(3)])
step = (a1 + a2) / 3 + up
area = np.linalg.norm(np.cross(a1, a2))


def slab_groups(layers, repeat):
    """Metal, inner O, bottom skin, top skin, bottom extra, top extra."""
    origin = np.array([i * a1 + j * a2 for i in range(repeat)
                       for j in range(repeat)])
    metal = np.concatenate([origin + k * step for k in range(layers)])
    upper = [origin + (k + 1) * step - .75 * up for k in range(layers)]
    lower = [origin + (k - 1) * step + .75 * up for k in range(layers)]
    inner = np.concatenate(upper[:-1] + lower[1:])
    extra_bottom = origin - .75 * up
    extra_top = origin + (layers - 1) * step + .75 * up
    cell = np.array([repeat * a1, repeat * a2, (layers + 6) * up])
    return metal, inner, lower[0], upper[-1], extra_bottom, extra_top, cell


def symmetric_slab(kind, layers):
    metal, inner, low, top, xlow, xtop, cell = slab_groups(layers, 1)
    parts = {"metal": [inner], "stoichiometric": [inner, low, top],
             "oxygen-rich": [inner, low, top, xlow, xtop]}[kind]
    oxygen = np.concatenate(parts)
    return energy(contacts(metal, oxygen, cell)), len(metal), len(oxygen)


def gamma_line(slab, dmu):
    e_slab, n_m, n_o = slab
    return (e_slab - n_m * g_oxide
            + (2 * n_m - n_o) * (HALF_O2 + dmu)) / (2 * area)


kinds = ["metal", "stoichiometric", "oxygen-rich"]
slabs = {kind: symmetric_slab(kind, 4) for kind in kinds}
for kind in kinds:
    for layers in (3, 5, 7):
        assert abs(gamma_line(symmetric_slab(kind, layers), -1.3)
                   - gamma_line(slabs[kind], -1.3)) < 1e-10

# Closed box: phases MO2, M, condensed O2, X, XO and optionally M2O3.
# The inert pair X/XO fixes mu_O when both are present.
g_m2o3 = M2O3_FORMATION - 2 * METAL_COHESION - 1.5 * O2_BINDING
BOX = np.array([1000., 7000., 10000.])


def closed_box(atoms, dmu, with_m2o3=False):
    costs = [g_oxide, -METAL_COHESION, -O2_BINDING - O2_CONDENSATION,
             0.0, HALF_O2 + dmu]
    composition = [[1, 1, 0, 0, 0], [2, 0, 2, 0, 1], [0, 0, 0, 1, 1]]
    if with_m2o3:
        costs.append(g_m2o3)
        composition = [row + [n] for row, n in zip(composition, (2, 3, 0))]
    result = linprog(costs, A_eq=composition, b_eq=atoms, method="highs")
    assert result.success
    return result.fun, result.x


# Surface excess energy from closed boxes, without the derived line
box_difference = 0.0
for kind in kinds:
    e_slab, n_m, n_o = slabs[kind]
    for dmu in (-2.9, -2.0, -1.0, -0.1):
        without = closed_box(BOX, dmu)[0]
        remainder = closed_box(BOX - [n_m, n_o, 0], dmu)[0]
        gamma_box = (e_slab + remainder - without) / (2 * area)
        box_difference = max(box_difference,
                             abs(gamma_box - gamma_line(slabs[kind], dmu)))
assert box_difference < 1e-7

# Boundaries among the listed phases, found by minimizing the whole box
inside_low = closed_box(BOX, dmu_metal + .01)[1]
below = closed_box(BOX, dmu_metal - .01)[1]
inside_high = closed_box(BOX, dmu_condensed - .01)[1]
above = closed_box(BOX, dmu_condensed + .01)[1]
for amounts in (inside_low, inside_high):
    assert abs(amounts[0] - 1000) < 1e-5 and max(amounts[1:3]) < 1e-5
assert below[0] < 1e-5 and abs(below[1] - 1000) < 1e-5
assert above[2] > 1 and abs(above[0] - 1000) < 1e-5
dmu_m2o3 = 2 * g_oxide - g_m2o3 - HALF_O2
assert dmu_m2o3 > dmu_metal
assert closed_box(BOX, dmu_m2o3 + .01, True)[1][5] < 1e-5
reduced = closed_box(BOX, dmu_m2o3 - .01, True)[1]
assert reduced[0] < 1e-5 and abs(reduced[5] - 500) < 1e-5

# All occupations of top skin and extra oxygen sites in a 3 x 3 cell
metal, inner, low, top, xlow, xtop, cell = slab_groups(3, 3)
fixed = contacts(metal, np.concatenate([inner, low]), cell).sum(1)
variable = contacts(metal, np.concatenate([top, xtop]), cell)
touched = variable.sum(1) > 0
site_z = variable.sum(0)
occupation = ((np.arange(2**18)[:, None] >> np.arange(18)) & 1).astype(float)
coordination = fixed[touched] + occupation @ variable[touched].T
config_energy = (-B * np.sqrt(coordination).sum(1)
                 + occupation @ (R * site_z - B * np.sqrt(site_z)))
config_energy -= config_energy[2**9 - 1]
excess = occupation.sum(1).astype(int) - 9
work = config_energy - excess * HALF_O2
gamma_st = gamma_line(slabs["stoichiometric"], 0)
face = 9 * area
lowest = {k: work[excess == k].min() for k in range(-9, 10)}
for kind, k in (("metal", -9), ("oxygen-rich", 9)):
    assert abs(gamma_st + (lowest[k] + k) / face
               - gamma_line(slabs[kind], -1)) < 1e-9


def envelope(dmu):
    return min((gamma_st + (w - k * dmu) / face, k)
               for k, w in lowest.items())


stable = sorted({envelope(m)[1] for m in
                 np.linspace(dmu_metal, dmu_condensed, 3001)})
assert stable == [-9, -6, -3, 0, 9]
assert envelope(dmu_metal)[0] > 0 and envelope(dmu_condensed)[0] > 0
crossings = [(lowest[k2] - lowest[k1]) / (k2 - k1)
             for k1, k2 in zip(stable[:-1], stable[1:])]
direct_crossing = brentq(lambda m: gamma_line(slabs["metal"], m)
                         - gamma_st, -5, 0)

# Thermal surface: slope from finite differences against mean excess
T_SURF, DMU_SURF = 1000.0, -2.6


def gamma_thermal(dmu, temperature=T_SURF):
    kt = KB * temperature
    return gamma_st - kt * logsumexp(-(work - excess * dmu) / kt) / face


exponent = -(work - excess * DMU_SURF) / (KB * T_SURF)
weights = np.exp(exponent - logsumexp(exponent))
mean_excess = weights @ excess
variance = weights @ (excess - mean_excess)**2
h = 1e-3
g_minus, g_zero, g_plus = [gamma_thermal(DMU_SURF + s * h) for s in (-1, 0, 1)]
slope = (g_plus - g_minus) / (2 * h)
curvature = (g_plus - 2 * g_zero + g_minus) / h**2
assert abs(slope + mean_excess / face) < 1e-5
assert abs(curvature / (-variance / (face * KB * T_SURF)) - 1) < 1e-2
assert g_zero < envelope(DMU_SURF)[0]
assert abs(gamma_thermal(DMU_SURF, 20) - envelope(DMU_SURF)[0]) < 1e-4

# O2 bond length and harmonic frequency from PBE/def2-SVP
bond_grid = np.array([1.16, 1.19, 1.22, 1.25, 1.28])
bond_energies = []
for bond in bond_grid:
    mol = gto.M(atom=f"O 0 0 0; O 0 0 {bond}", basis="def2-svp",
                spin=2, verbose=0)
    mf = dft.UKS(mol)
    mf.xc = "pbe"
    mf.conv_tol = 1e-10
    bond_energies.append(mf.kernel())
    assert mf.converged
hartree = const.value("Hartree energy in eV")
curve = np.poly1d(np.polyfit(bond_grid - 1.22,
                             (np.array(bond_energies)
                              - bond_energies[2]) * hartree, 4))
shift = brentq(curve.deriv(), -0.06, 0.06)
bond_length = 1.22 + shift
force_constant = curve.deriv(2)(shift) * const.e * 1e20
atom_mass = mol.atom_mass_list(isotope_avg=True)[0] * const.atomic_mass
omega = np.sqrt(2 * force_constant / atom_mass)
rot_constant = const.hbar**2 / (atom_mass * (bond_length * 1e-10)**2)


def gas_dmu(temperature, pressure=1e5):
    kt = const.k * temperature
    wavelength = const.h / np.sqrt(2 * np.pi * 2 * atom_mass * kt)
    q_internal = (3 * kt / (2 * rot_constant)
                  / -np.expm1(-const.hbar * omega / kt))
    return .5 * kt * np.log(pressure * wavelength**3
                            / (kt * q_internal)) / const.e


# Gas formula against explicit quantum levels and a free-energy difference
kt = const.k * 1000
side, molecules = 1e-7, 10000
levels = np.arange(1, 120001.)
q_box = np.exp(-levels**2 * const.h**2 / (16 * atom_mass * side**2 * kt)).sum()
j_odd = np.arange(1, 400, 2)
q_rot = ((2 * j_odd + 1) * np.exp(-rot_constant * j_odd * (j_odd + 1) / kt)).sum()
q_vib = np.exp(-np.arange(200) * const.hbar * omega / kt).sum()
log_q = np.log(3 * q_box**3 * q_rot * q_vib)


def gas_free_energy(n):
    return -kt * (n * log_q - gammaln(n + 1))


mu_levels = .5 * (gas_free_energy(molecules + 1)
                  - gas_free_energy(molecules)) / const.e
mu_formula = gas_dmu(1000, molecules * kt / side**3)
assert abs(mu_levels - mu_formula) < 1e-4


def log_pressure(dmu, temperature):
    """Base-10 logarithm of the ideal-gas pressure in bar."""
    return 2 * (dmu - gas_dmu(temperature)) / (KB * temperature * np.log(10))


t_condense = brentq(lambda t: gas_dmu(t) - dmu_condensed, 20, 300)

print(f"Model B, R: {B:.1f}, {R:.1f} eV; cubic lattice constant: {LATTICE:.1f} A")
print(f"O2 binding energy: {O2_BINDING:.1f} eV per molecule")
print(f"Metal cohesive energy: {METAL_COHESION:.1f} eV per atom")
print(f"O2 condensation energy: {O2_CONDENSATION:.1f} eV per molecule")
print(f"M2O3 formation energy: {M2O3_FORMATION:.1f} eV per formula")
print(f"Bulk coordination M, O: {bulk_contacts.sum(1)[0]:.0f}, "
      f"{bulk_contacts.sum(0)[0]:.0f}")
print(f"Bulk energy: {g_oxide:.4f} eV per MO2")
print(f"Oxide formation energy: {formation:.4f} eV per MO2")
print(f"Area of 1x1 face: {area:.4f} A^2")
print(f"Metal-precipitation bound dmu: {dmu_metal:.4f} eV")
print(f"Oxygen-condensation bound dmu: {dmu_condensed:.4f} eV")
print(f"M2O3 bound dmu: {dmu_m2o3:.4f} eV")
for kind in kinds:
    e_slab, n_m, n_o = slabs[kind]
    k = (n_o - 2 * n_m) / 2
    values = [gamma_line(slabs[kind], m) for m in (0, dmu_metal, dmu_condensed)]
    print(f"{kind}: N_M={n_m}, N_O={n_o}, E_slab={e_slab:.4f} eV")
    print(f"  O excess per 1x1 face: {k:+.0f}; Gamma: {k/area:+.5f} A^-2")
    print(f"  gamma at dmu=0: {values[0]:.5f} eV/A^2")
    print(f"  gamma at metal, condensation bounds: "
          f"{values[1]:.5f}, {values[2]:.5f} eV/A^2")
    print(f"  same two values: {values[1]*TO_J_M2:.3f}, "
          f"{values[2]*TO_J_M2:.3f} J/m^2")
print(f"Largest closed-box difference: {box_difference:.1e} eV/A^2")
print(f"Metal/stoichiometric crossing, 1x1 only: {direct_crossing:.4f} eV")
print("Lowest-gamma O excess per 3x3 face, metal atoms fixed (atoms):", stable)
for k1, k2, crossing in zip(stable[:-1], stable[1:], crossings):
    print(f"Crossing {k1:+d} to {k2:+d}: dmu={crossing:.4f} eV; "
          f"log10(p/bar) at 1000 K={log_pressure(crossing, 1000):.2f}")
print(f"Thermal surface: T={T_SURF:.0f} K, dmu={DMU_SURF:.1f} eV")
print(f"  thermal gamma, lowest line: {g_zero:.5f}, "
      f"{envelope(DMU_SURF)[0]:.5f} eV/A^2")
print(f"  mean O excess per 3x3 face: {mean_excess:.4f} atoms")
print(f"  variance of O excess per 3x3 face: {variance:.4f} atoms^2")
print(f"  finite-difference slope, -mean Gamma: {slope:.6f}, "
      f"{-mean_excess/face:.6f} A^-2")
print(f"O2 PBE/def2-SVP bond length: {bond_length:.4f} A")
print(f"O2 harmonic wavenumber: {omega/(2*np.pi*const.c*100):.0f} cm^-1")
print(f"Gas dmu at 1 bar, 300 K and 1000 K: {gas_dmu(300):.4f}, "
      f"{gas_dmu(1000):.4f} eV")
print(f"Gas dmu test, levels and formula: {mu_levels:.5f}, {mu_formula:.5f} eV")
print(f"log10(p/bar) at metal bound, 1000 K: {log_pressure(dmu_metal, 1000):.2f}")
print(f"log10(p/bar) at M2O3 bound, 1000 K: {log_pressure(dmu_m2o3, 1000):.2f}")
print(f"Model condensation temperature at 1 bar: {t_condense:.1f} K")
print("all tests passed")
```

Output:

```
Model B, R: 3.2, 0.8 eV; cubic lattice constant: 5.0 A
O2 binding energy: 5.0 eV per molecule
Metal cohesive energy: 4.5 eV per atom
O2 condensation energy: 0.1 eV per molecule
M2O3 formation energy: -9.2 eV per formula
Bulk coordination M, O: 8, 4
Bulk energy: -15.4510 eV per MO2
Oxide formation energy: -5.9510 eV per MO2
Area of 1x1 face: 10.8253 A^2
Metal-precipitation bound dmu: -2.9755 eV
Oxygen-condensation bound dmu: -0.0500 eV
M2O3 bound dmu: -2.7019 eV
metal: N_M=4, N_O=6, E_slab=-50.1019 eV
  O excess per 1x1 face: -1; Gamma: -0.09238 A^-2
  gamma at dmu=0: 0.30955 eV/A^2
  gamma at metal, condensation bounds: 0.03469, 0.30493 eV/A^2
  same two values: 0.556, 4.886 J/m^2
stoichiometric: N_M=4, N_O=8, E_slab=-60.5199 eV
  O excess per 1x1 face: +0; Gamma: +0.00000 A^-2
  gamma at dmu=0: 0.05931 eV/A^2
  gamma at metal, condensation bounds: 0.05931, 0.05931 eV/A^2
  same two values: 0.950, 0.950 J/m^2
oxygen-rich: N_M=4, N_O=10, E_slab=-66.4890 eV
  O excess per 1x1 face: +1; Gamma: +0.09238 A^-2
  gamma at dmu=0: 0.01454 eV/A^2
  gamma at metal, condensation bounds: 0.28941, 0.01916 eV/A^2
  same two values: 4.637, 0.307 J/m^2
Largest closed-box difference: 1.9e-13 eV/A^2
Metal/stoichiometric crossing, 1x1 only: -2.7090 eV
Lowest-gamma O excess per 3x3 face, metal atoms fixed (atoms): [-9, -6, -3, 0, 9]
Crossing -9 to -6: dmu=-2.9088 eV; log10(p/bar) at 1000 K=-18.24
Crossing -6 to -3: dmu=-2.6914 eV; log10(p/bar) at 1000 K=-16.05
Crossing -3 to +0: dmu=-2.5267 eV; log10(p/bar) at 1000 K=-14.39
Crossing +0 to +9: dmu=-0.4846 eV; log10(p/bar) at 1000 K=6.20
Thermal surface: T=1000 K, dmu=-2.6 eV
  thermal gamma, lowest line: 0.05346, 0.05705 eV/A^2
  mean O excess per 3x3 face: -3.3089 atoms
  variance of O excess per 3x3 face: 1.0094 atoms^2
  finite-difference slope, -mean Gamma: 0.033962, 0.033962 A^-2
O2 PBE/def2-SVP bond length: 1.2136 A
O2 harmonic wavenumber: 1611 cm^-1
Gas dmu at 1 bar, 300 K and 1000 K: -0.2740, -1.0992 eV
Gas dmu test, levels and formula: -1.08531, -1.08529 eV
log10(p/bar) at metal bound, 1000 K: -18.91
log10(p/bar) at M2O3 bound, 1000 K: -16.15
Model condensation temperature at 1 bar: 71.7 K
all tests passed
```
